# Decay and persistence of thickness variations in a growing silicide: verification in Python

```python
"""
Thickness variations of a growing silicide layer.

Result under test: for long waves and laterally uniform kinetics,
    dh/dt = K/(h+L),   delta*(h+L) = constant,
so delta ~ 1/h for L << h (diffusion control) and delta = constant
for L >> h (interface-reaction control).

h      mean thickness (nm)          delta  amplitude of thickness variation (nm)
K      growth constant (nm^2/s)     L      K / reaction-limited speed (nm)
q      lateral wave number (1/nm)   a, b   feed interface and growth interface
u      transport potential: 1 at the feed side, 0 at growth-side equilibrium
g      capillary length (nm)        s      Stefan number (stored mobile atoms)
The frame is fixed to the silicide lattice; a(x) is fixed and b(x,t) moves.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def fourier_matrix(n):
    """Derivative on n (even) equally spaced points of a 2*pi period."""
    i = np.arange(n)
    diff = i[:, None] - i[None, :]
    mat = np.zeros((n, n))
    off = diff != 0
    mat[off] = 0.5 * (-1.0) ** diff[off] / np.tan(np.pi * diff[off] / n)
    return mat


def chebyshev_matrix(m):
    """Points from 1 down to 0 and the derivative matrix on them."""
    j = np.arange(m + 1)
    x = np.cos(np.pi * j / m)
    w = np.ones(m + 1)
    w[0] = w[-1] = 2.0
    w = w * (-1.0) ** j
    dx = x[:, None] - x[None, :]
    mat = np.outer(w, 1 / w) / (dx + np.eye(m + 1))
    mat -= np.diag(mat.sum(axis=1))
    return (1 + x) / 2, 2 * mat


def front_speed(a, b, q, L, K, g=0.0, m=8):
    """db/dt from Laplace's equation in the full corrugated layer."""
    n = len(b)
    d_x = q * fourier_matrix(n)
    eta, d_eta = chebyshev_matrix(m)
    thick = b - a
    eta_all = np.repeat(eta, n)
    thick_all = np.tile(thick, m + 1)
    tilt = np.tile(d_x @ a, m + 1) + eta_all * np.tile(d_x @ thick, m + 1)
    DY = np.kron(d_eta, np.eye(n)) / thick_all[:, None]
    DX = np.kron(np.eye(m + 1), d_x) - tilt[:, None] * DY
    system = DX @ DX + DY @ DY
    rhs = np.zeros(n * (m + 1))
    unit = np.eye(n * (m + 1))
    slope = d_x @ b
    root = np.sqrt(1 + slope**2)
    steep = DY[:n] - slope[:, None] * DX[:n]   # root * normal derivative
    system[:n] = unit[:n] + L * steep / root[:, None]
    rhs[:n] = -g * (d_x @ slope) / root**3
    system[-n:] = unit[-n:]
    rhs[-n:] = 1.0
    u = np.linalg.solve(system, rhs)
    return -K * (steep @ u)


def growth_time(h0, h1, L, K):
    return ((h1 + L) ** 2 - (h0 + L) ** 2) / (2 * K)


def simulate(h0, h1, delta0, alpha, q, L, K, steps=60, n=16):
    """Move the growth interface; return crest/trough mean and amplitude."""
    wave = np.cos(2 * np.pi * np.arange(n) / n)
    a = alpha * wave
    b = h0 + (alpha + delta0) * wave
    dt = growth_time(h0, h1, L, K) / steps
    for _ in range(steps):
        k1 = front_speed(a, b, q, L, K)
        k2 = front_speed(a, b + dt * k1 / 2, q, L, K)
        k3 = front_speed(a, b + dt * k2 / 2, q, L, K)
        k4 = front_speed(a, b + dt * k3, q, L, K)
        b = b + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    thick = b - a
    return (thick[0] + thick[n // 2]) / 2, (thick[0] - thick[n // 2]) / 2


def local_law(h0, h, delta0, L):
    return delta0 * (h0 + L) / (h + L)


def finite_wave_law(h0, h, delta0, q, L):
    ell = q * L

    def log_amp(y):
        z = q * y
        return (ell * z - np.log(np.sinh(z) + ell * np.cosh(z))) / (1 - ell**2)

    return delta0 * np.exp(log_amp(h) - log_amp(h0))


# ---- Linear response of the corrugated layer, capillarity included ----
worst_response = 0.0
n_pts = 16
wave = np.cos(2 * np.pi * np.arange(n_pts) / n_pts)
alpha_t, beta_t = 2e-4, 5e-4
for q_t in (0.3, 1.0, 3.0):
    for L_t in (0.0, 0.5, 10.0):
        for g_t in (0.0, 0.1):
            v = front_speed(alpha_t * wave, 1 + beta_t * wave,
                            q_t, L_t, 1.0, g_t, m=12)
            measured = 2 * np.mean(v * wave)
            C, S = np.cosh(q_t), np.sinh(q_t)
            cap = 1 + g_t * q_t**2 * (1 + L_t)
            formula = (-q_t * (beta_t * C * cap - alpha_t)
                       / (S + L_t * q_t * C) / (1 + L_t))
            worst_response = max(worst_response, abs(measured / formula - 1))
assert worst_response < 1e-4, worst_response

# ---- Conserved product for two columns of very different thickness ----
worst_columns = 0.0
for L_t in (0.0, 5.0, 200.0):
    sol = solve_ivp(lambda t, y: 3.0 / (y + L_t), (0, 2000), [10.0, 30.0],
                    rtol=1e-10, atol=1e-10)
    product = (sol.y[1] - sol.y[0]) * (sol.y.mean(axis=0) + L_t)
    worst_columns = max(worst_columns, np.max(abs(product / product[0] - 1)))
assert worst_columns < 1e-6, worst_columns

# ---- Laterally nonuniform kinetics ----
worst_kinetics = 0.0
for L_t in (2.0, 50.0, 2000.0):
    for eps, eta_r in ((1e-3, 0.0), (0.0, 1e-3), (1e-3, -5e-4)):
        K_t, d0 = 3.0, 0.01
        sign = np.array([1.0, -1.0])
        K_col = K_t * (1 + eps * sign)
        r_col = K_t / L_t * (1 + eta_r * sign)
        sol = solve_ivp(lambda t, y: 1 / (y / K_col + 1 / r_col),
                        (0, growth_time(20, 100, L_t, K_t)), 20 + d0 * sign,
                        rtol=1e-11, atol=1e-11)
        hp, hm = sol.y[:, -1]
        h_t = (hp + hm) / 2
        formula = (d0 * (20 + L_t) + eps * (h_t**2 - 400) / 2
                   + eta_r * L_t * (h_t - 20)) / (h_t + L_t)
        worst_kinetics = max(worst_kinetics, abs((hp - hm) / 2 - formula))
assert worst_kinetics < 1e-4, worst_kinetics

# ---- Example inputs (rough values) ----
h0, h1, delta0, wavelength = 20.0, 100.0, 2.0, 2000.0
q = 2 * np.pi / wavelength
K_ni, L_ni, T_ni, E_ni = 3.0, 2.0, 573.15, 1.5
r_cr, L_cr, T_cr, E_cr = 0.05, 2000.0, 723.15, 1.7
K_cr = r_cr * L_cr

# ---- Moving-boundary simulations: pure limits at very long wavelength ----
q_long = q / 10
m_diff, d_diff = simulate(h0, h1, delta0, 0.0, q_long, 0.0, K_ni)
power_diff = np.log(d_diff / delta0) / np.log(m_diff / h0)
m_reac, d_reac = simulate(h0, h1, delta0, 0.0, q_long, 1e5, r_cr * 1e5)
power_reac = np.log(d_reac / delta0) / np.log(m_reac / h0)
assert abs(power_diff + 1) < 2e-3, power_diff
assert abs(power_reac) < 2e-3, power_reac

# ---- Moving-boundary simulations of the two examples ----
m_ni, d_ni = simulate(h0, h1, delta0, 0.0, q, L_ni, K_ni)
m_cr, d_cr = simulate(h0, h1, delta0, 0.0, q, L_cr, K_cr)
for m_s, d_s, L_s in ((m_ni, d_ni, L_ni), (m_cr, d_cr, L_cr)):
    assert abs(d_s / finite_wave_law(h0, m_s, delta0, q, L_s) - 1) < 3e-3
    assert abs(d_s / local_law(h0, m_s, delta0, L_s) - 1) < (q * h1) ** 2 / 3

# ---- Rough feed side under a layer of initially uniform thickness ----
alpha = 5.0
m_a, d_a = simulate(h0, h1, 0.0, alpha, q, L_ni, K_ni)
d_a_formula = -alpha * q**2 * (m_a**3 - h0**3) / 6 / (m_a + L_ni)
assert abs(d_a / d_a_formula - 1) < 0.05, (d_a, d_a_formula)

# ---- Storage of mobile atoms: similarity solution by shooting ----
s = 0.01


def feed_mismatch(lam):
    # z = y/(2 sqrt(D t)); start at the moving front and integrate to z = 0
    sol = solve_ivp(lambda z, y: [y[1], -2 * z * y[1]], (lam, 0.0),
                    [0.0, -2 * lam / s], rtol=1e-10, atol=1e-12)
    return sol.y[0, -1] - 1


lam = brentq(feed_mismatch, 0.5 * np.sqrt(s / 2), 1.5 * np.sqrt(s / 2))
K_ratio = 2 * lam**2 / s
assert abs(K_ratio - (1 - s / 3)) < 0.1 * s / 3, K_ratio

# ---- Sizes of neglected effects ----
kB_eV = const.k / const.e
gamma = 1.0                       # J/m^2, rough interface energy
vol_ni, vol_ni2si = 0.0109, 0.0328   # nm^3, rough volumes
g_cap = gamma * (vol_ni2si / 2) * 1e-27 / (const.k * T_ni) * 1e9
cap_ni = g_cap * q**2 * (h1 + L_ni)
ni_used = (h1 - h0) * 2 * vol_ni / vol_ni2si
frac = 0.05
new_ni = frac * (h1**2 - h0**2) / 2 / (h1 + L_ni)
new_cr = frac * L_cr * (h1 - h0) / (h1 + L_cr)
per_K_ni = E_ni / (kB_eV * T_ni**2)
per_K_cr = E_cr / (kB_eV * T_cr**2)
equal_ni = 2 * delta0 * (h0 + L_ni) / (h1**2 - h0**2)
equal_cr = delta0 * (h0 + L_cr) / (L_cr * (h1 - h0))

print("INPUTS (rough or assumed)")
print(f"thickness from {h0:.0f} to {h1:.0f} nm, initial amplitude {delta0:.1f} nm")
print(f"wavelength {wavelength:.0f} nm, q = {q:.6f} 1/nm, final qh = {q*h1:.3f}")
print(f"Ni2Si-like: K = {K_ni:.1f} nm^2/s, L = {L_ni:.1f} nm, "
      f"T = {T_ni:.2f} K, E = {E_ni:.1f} eV")
print(f"CrSi2-like: r = {r_cr:.2f} nm/s, L = {L_cr:.0f} nm, K = {K_cr:.0f} nm^2/s, "
      f"T = {T_cr:.2f} K, E = {E_cr:.1f} eV")
print("GROWTH")
print(f"growth time, Ni2Si-like: {growth_time(h0, h1, L_ni, K_ni):.0f} s")
print(f"growth time, CrSi2-like: {growth_time(h0, h1, L_cr, K_cr):.0f} s")
print("h (nm) | long-wave amplitude (nm): Ni2Si-like, CrSi2-like")
for h in (20, 40, 60, 80, 100):
    print(f"{h:4d} | {local_law(h0, h, delta0, L_ni):.3f}  "
          f"{local_law(h0, h, delta0, L_cr):.3f}")
print("FULL MOVING-BOUNDARY SIMULATION AT THE FINAL TIME")
for name, m_s, d_s, L_s in (("Ni2Si-like", m_ni, d_ni, L_ni),
                            ("CrSi2-like", m_cr, d_cr, L_cr)):
    print(f"{name}: crest-trough mean {m_s:.3f} nm, amplitude {d_s:.4f} nm")
    print(f"  at that mean: long-wave law {local_law(h0, m_s, delta0, L_s):.4f} nm, "
          f"finite-wave law {finite_wave_law(h0, m_s, delta0, q, L_s):.4f} nm")
print(f"power of h, L = 0, wavelength 20000 nm: {power_diff:.4f}")
print(f"power of h, L = 100000 nm, wavelength 20000 nm: {power_reac:.4f}")
print("NEGLECTED EFFECTS")
print(f"feed roughness {alpha:.0f} nm, Ni2Si-like: simulated amplitude {d_a:.4f} nm, "
      f"formula {d_a_formula:.4f} nm")
print(f"interface energy {gamma:.1f} J/m^2, capillary length (kT scale) {g_cap:.2f} nm")
print(f"capillary increase of final decay rate, Ni2Si-like: {100*cap_ni:.2f} %")
print(f"storage, s = {s:.2f} (assumed), L = 0: K multiplied by {K_ratio:.5f}")
print(f"volumes: Ni {vol_ni:.4f} nm^3, Ni2Si unit {vol_ni2si:.4f} nm^3")
print(f"nickel consumed from {h0:.0f} to {h1:.0f} nm: {ni_used:.1f} nm")
print(f"new amplitude from {100*frac:.0f} % variation of K, Ni2Si-like: {new_ni:.2f} nm")
print(f"new amplitude from {100*frac:.0f} % variation of r, CrSi2-like: {new_cr:.2f} nm")
print(f"K change per kelvin, Ni2Si-like: {100*per_K_ni:.2f} %")
print(f"r change per kelvin, CrSi2-like: {100*per_K_cr:.2f} %")
print(f"K variation matching inherited amplitude, Ni2Si-like: {100*equal_ni:.2f} %")
print(f"r variation matching inherited amplitude, CrSi2-like: {100*equal_cr:.2f} %")
print("LARGEST TEST DEVIATIONS")
print(f"linear response (relative): {worst_response:.1e}")
print(f"two-column product (relative): {worst_columns:.1e}")
print(f"nonuniform kinetics: {worst_kinetics:.1e} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough or assumed)
thickness from 20 to 100 nm, initial amplitude 2.0 nm
wavelength 2000 nm, q = 0.003142 1/nm, final qh = 0.314
Ni2Si-like: K = 3.0 nm^2/s, L = 2.0 nm, T = 573.15 K, E = 1.5 eV
CrSi2-like: r = 0.05 nm/s, L = 2000 nm, K = 100 nm^2/s, T = 723.15 K, E = 1.7 eV
GROWTH
growth time, Ni2Si-like: 1653 s
growth time, CrSi2-like: 1648 s
h (nm) | long-wave amplitude (nm): Ni2Si-like, CrSi2-like
  20 | 2.000  2.000
  40 | 1.048  1.980
  60 | 0.710  1.961
  80 | 0.537  1.942
 100 | 0.431  1.924
FULL MOVING-BOUNDARY SIMULATION AT THE FINAL TIME
Ni2Si-like: crest-trough mean 100.018 nm, amplitude 0.4250 nm
  at that mean: long-wave law 0.4313 nm, finite-wave law 0.4250 nm
CrSi2-like: crest-trough mean 100.000 nm, amplitude 1.9238 nm
  at that mean: long-wave law 1.9238 nm, finite-wave law 1.9238 nm
power of h, L = 0, wavelength 20000 nm: -1.0001
power of h, L = 100000 nm, wavelength 20000 nm: -0.0005
NEGLECTED EFFECTS
feed roughness 5 nm, Ni2Si-like: simulated amplitude -0.0791 nm, formula -0.0800 nm
interface energy 1.0 J/m^2, capillary length (kT scale) 2.07 nm
capillary increase of final decay rate, Ni2Si-like: 0.21 %
storage, s = 0.01 (assumed), L = 0: K multiplied by 0.99668
volumes: Ni 0.0109 nm^3, Ni2Si unit 0.0328 nm^3
nickel consumed from 20 to 100 nm: 53.2 nm
new amplitude from 5 % variation of K, Ni2Si-like: 2.35 nm
new amplitude from 5 % variation of r, CrSi2-like: 3.81 nm
K change per kelvin, Ni2Si-like: 5.30 %
r change per kelvin, CrSi2-like: 3.77 %
K variation matching inherited amplitude, Ni2Si-like: 0.92 %
r variation matching inherited amplitude, CrSi2-like: 2.53 %
LARGEST TEST DEVIATIONS
linear response (relative): 7.4e-07
two-column product (relative): 2.0e-10
nonuniform kinetics: 2.0e-08 nm
ALL CHECKS PASSED
```
